# First Folded Zone-Centre Phonons of a Weakly Modulated Superlattice: test program

```python
"""Folded zone-centre phonons of a two-layer superlattice.

Result under test: at Bloch wavenumber q = 0 the first nonzero frequencies f
form a pair obeying sin(pi f t) = +-R sin(pi f (t1 - t2)), so that
|f - v/d| <= (v/d) arcsin|R| / pi, if R^2 < 1/2.
d = d1 + d2: period; t1, t2: layer transit times; t = t1 + t2; v = d/t;
R = (Z2 - Z1)/(Z2 + Z1); Z = density * speed: acoustic impedance.
Working units: nm, ps, km/s = nm/ps, g/cm^3, GPa, THz = 1/ps.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

pi = np.pi


def element_modes(lengths, density, modulus, q=0.0, count=4):
    """Lowest Bloch frequencies from linear finite elements of the wave equation."""
    n = len(lengths)
    i = np.arange(n)
    j = (i + 1) % n
    phase = np.ones(n, dtype=complex)
    phase[-1] = np.exp(1j * q * np.sum(lengths))
    stiff = np.zeros((n, n), dtype=complex)
    mass = np.zeros((n, n), dtype=complex)
    spring = modulus / lengths
    weight = density * lengths / 6
    for k in (i, j):
        stiff[k, k] += spring
        mass[k, k] += 2 * weight
    stiff[i, j] -= spring * phase
    stiff[j, i] -= spring * phase.conj()
    mass[i, j] += weight * phase
    mass[j, i] += weight * phase.conj()
    squares = eigh(stiff, mass, eigvals_only=True, subset_by_index=[0, count - 1])
    return np.sqrt(np.maximum(squares, 0)) / (2 * pi)


def layered_modes(d1, d2, v1, v2, rho1, rho2, q=0.0, n1=300, n2=200):
    lengths = np.r_[np.full(n1, d1 / n1), np.full(n2, d2 / n2)]
    density = np.r_[np.full(n1, rho1), np.full(n2, rho2)]
    speed = np.r_[np.full(n1, v1), np.full(n2, v2)]
    return element_modes(lengths, density, density * speed**2, q)


def pair_from_times(t1, t2, R):
    """Roots of the exact zone-centre condition around f = 1/(t1 + t2)."""
    t = t1 + t2
    half = np.arcsin(abs(R)) / pi + 1e-6
    roots = [brentq(lambda f: np.sin(pi * f * t) - s * R * np.sin(pi * f * (t1 - t2)),
                    (1 - half) / t, (1 + half) / t, xtol=1e-15, rtol=1e-14)
             for s in (1, -1)]
    return np.sort(roots)


def reflection(v1, v2, rho1, rho2):
    return (rho2 * v2 - rho1 * v1) / (rho2 * v2 + rho1 * v1)


def layered_pair(d1, d2, v1, v2, rho1, rho2):
    return pair_from_times(d1 / v1, d2 / v2, reflection(v1, v2, rho1, rho2))


def first_order_split(t1, t2, R):
    t = t1 + t2
    return 2 / (pi * t) * abs(R * np.sin(pi * (t1 - t2) / t))


# Rough example parameters: silicon and silicon-rich silicon-germanium regime
d1, d2, v1, v2, rho1, rho2 = 6.3, 3.7, 8.4, 7.4, 2.3, 2.9
layers = (d1, d2, v1, v2, rho1, rho2)
d = d1 + d2
t1, t2 = d1 / v1, d2 / v2
t = t1 + t2
v = d / t
f0 = v / d
kappa = (t1 - t2) / t
R = reflection(v1, v2, rho1, rho2)
window = f0 * np.arcsin(abs(R)) / pi
pair = layered_pair(*layers)
split = pair[1] - pair[0]
split_formula = first_order_split(t1, t2, R)
mean_shift = pair.mean() - f0
mean_shift_formula = f0 * R**2 * kappa * np.sin(2 * pi * kappa) / (2 * pi)

# Dispersion relation against matrix exponentials of the first-order wave equation
rng = np.random.default_rng(4)
for _ in range(40):
    a1, a2 = rng.uniform(2, 8, 2)
    c1, c2 = rng.uniform(4, 10, 2)
    r1, r2 = rng.uniform(2, 8, 2)
    f = rng.uniform(0.1, 2)
    product = np.eye(2)
    for a, c, r in ((a1, c1, r1), (a2, c2, r2)):
        generator = np.array([[0, 1 / (r * c**2)], [-r * (2 * pi * f)**2, 0]])
        product = expm(generator * a) @ product
    half_trace = np.trace(product) / 2
    R_now = reflection(c1, c2, r1, r2)
    s1, s2 = a1 / c1, a2 / c2
    compact = 1 - 2 / (1 - R_now**2) * (np.sin(pi * f * (s1 + s2))**2
                                        - R_now**2 * np.sin(pi * f * (s1 - s2))**2)
    th1, th2 = 2 * pi * f * s1, 2 * pi * f * s2
    ratio = r1 * c1 / (r2 * c2)
    layered = (np.cos(th1) * np.cos(th2)
               - 0.5 * (ratio + 1 / ratio) * np.sin(th1) * np.sin(th2))
    assert abs(half_trace - compact) < 1e-8 * max(1, abs(half_trace))
    assert abs(half_trace - layered) < 1e-8 * max(1, abs(half_trace))

# Example pair and splitting against finite elements (mesh error about 1e-5)
numeric = layered_modes(*layers)
assert numeric[0] < 1e-4
assert np.allclose(numeric[1:3], pair, rtol=0, atol=2e-5)
assert abs((numeric[2] - numeric[1]) / split_formula - 1) < 2e-3
assert abs(mean_shift / mean_shift_formula - 1) < 0.03
assert numeric[3] > 1.8 * f0

# The error of the splitting formula must fall as the cube of the contrast
errors = []
for contrast in (0.1, 0.05):
    roots = pair_from_times(t1, t2, contrast)
    errors.append(abs(roots[1] - roots[0] - first_order_split(t1, t2, contrast)))
assert 7.5 < errors[0] / errors[1] < 8.5

# Window and mode count for other layerings, including strong contrasts
for a1, c1, c2, r2 in ((2, 8, 6, 4), (5, 6, 8, 6), (7, 7, 9, 5), (4, 9, 7, 9)):
    R_now = reflection(c1, c2, 2.5, r2)
    assert R_now**2 < 0.5
    centre = 1 / (a1 / c1 + (10 - a1) / c2)
    half = centre * np.arcsin(abs(R_now)) / pi
    modes = layered_modes(a1, 10 - a1, c1, c2, 2.5, r2)
    assert modes[0] < 1e-4
    assert np.all(np.abs(modes[1:3] - centre) < half + 2e-4)
    assert modes[3] > centre + half

# Equal transit times: the pair stays degenerate although impedances differ
equal_d1 = d * v1 / (v1 + v2)
equal = layered_modes(equal_d1, d - equal_d1, v1, v2, rho1, rho2, n1=250, n2=250)
equal_split = equal[2] - equal[1]
assert equal_split < 1e-5

# Zone edge: the lowest pair sits around v/(2d)
edge = layered_modes(*layers, q=pi / d)[:2]
assert np.all(np.abs(edge / (f0 / 2) - 1) < 0.04)

# Backscattered light selects a nonzero phonon wavenumber
wavelength, index = 532.0, 4.2
q_light = 4 * pi * index / wavelength
light_offset = np.sqrt((v * q_light / (2 * pi))**2 + (split_formula / 2)**2)
light_lines = np.array([f0 - light_offset, f0 + light_offset])
light_numeric = layered_modes(*layers, q=q_light)[1:3]
assert np.allclose(light_lines, light_numeric, rtol=0, atol=5e-4)

# Other averages of the speed
thickness_speed = (d1 * v1 + d2 * v2) / d
compliance = (d1 / (rho1 * v1**2) + d2 / (rho2 * v2**2)) / d
long_wave_speed = 1 / np.sqrt(compliance * (d1 * rho1 + d2 * rho2) / d)
q_small = 0.02
slope = 2 * pi * layered_modes(*layers, q=q_small)[0] / q_small
assert abs(slope / long_wave_speed - 1) < 1e-4

# Neglected effects, with rough illustrative coefficients
spacing = 0.14            # nm between atomic planes
softening = 4e-5          # fractional speed loss per K
heating = 100.0           # K
volume_strain = 0.01      # misfit strain in the alloy layer
gruneisen = 1.0           # assumed ratio of fractional speed change to volume strain, in magnitude
lifetime = 100.0          # ps
grading = 0.5             # nm, width of each graded interface
chain_shift = v / (pi * spacing) * np.sin(pi * spacing / d) - f0
layer_shift = layered_pair(d1 + spacing, *layers[1:]).mean() - pair.mean()
warm = 1 - softening * heating
heat_shift = layered_pair(d1, d2, v1 * warm, v2 * warm, rho1, rho2).mean() - pair.mean()
strained = v2 * (1 + gruneisen * volume_strain)
strain_shift = layered_pair(d1, d2, v1, strained, rho1, rho2).mean() - pair.mean()
line_width = 1 / (2 * pi * lifetime)
for size in (chain_shift, layer_shift, heat_shift, strain_shift, line_width):
    assert abs(size) < 0.02 * f0

cells = 500
step = d / cells
first = (np.arange(cells) < round(d1 / step)).astype(float)
reach = round(grading / step) // 2
share = np.mean([np.roll(first, k) for k in range(-reach, reach + 1)], axis=0)
graded = element_modes(np.full(cells, step), share * rho1 + (1 - share) * rho2,
                       share * rho1 * v1**2 + (1 - share) * rho2 * v2**2)
graded_split = graded[2] - graded[1]
graded_shift = graded[1:3].mean() - numeric[1:3].mean()
periods_to_resolve = f0 / split

to_wavenumber = 1e12 / (100 * constants.c)
print(f"layer thicknesses d1, d2: {d1:.1f}, {d2:.1f} nm; period {d:.1f} nm")
print(f"layer speeds v1, v2: {v1:.1f}, {v2:.1f} km/s")
print(f"layer densities: {rho1:.1f}, {rho2:.1f} g/cm^3")
print(f"transit times t1, t2, t: {t1:.3f}, {t2:.3f}, {t:.3f} ps")
print(f"transit-time mean speed v: {v:.3f} km/s")
print(f"thickness-weighted speed: {thickness_speed:.3f} km/s")
print(f"long-wave speed: {long_wave_speed:.3f} km/s")
print(f"impedances Z1, Z2: {rho1*v1:.2f}, {rho2*v2:.2f} 10^6 kg/(m^2 s)")
print(f"reflection coefficient R: {R:.5f}")
print(f"transit-time asymmetry kappa: {kappa:.3f}")
print(f"centre v/d: {f0:.4f} THz = {f0*to_wavenumber:.2f} cm^-1")
print(f"window half-width: {window*1e3:.2f} GHz")
print(f"zone-centre pair, exact condition: {pair[0]:.5f}, {pair[1]:.5f} THz")
print(f"zone-centre pair, finite elements: {numeric[1]:.5f}, {numeric[2]:.5f} THz")
print(f"next zone-centre mode, finite elements: {numeric[3]:.4f} THz")
print(f"splitting, exact condition: {split*1e3:.3f} GHz")
print(f"splitting, first-order formula: {split_formula*1e3:.3f} GHz")
print(f"shift of pair mean, exact condition: {mean_shift*1e3:.4f} GHz")
print(f"shift of pair mean, formula: {mean_shift_formula*1e3:.4f} GHz")
print(f"equal-transit-time layer d1: {equal_d1:.3f} nm")
print(f"equal-transit-time splitting below 0.01 GHz: {equal_split < 1e-5}")
print(f"zone-edge pair, finite elements: {edge[0]:.4f}, {edge[1]:.4f} THz")
print(f"light wavelength {wavelength:.0f} nm, rough index {index:.1f}")
print(f"backscattering wavenumber q: {q_light:.4f} nm^-1")
print(f"zone-edge wavenumber pi/d: {pi/d:.4f} nm^-1")
print(f"light-selected lines, formula: {light_lines[0]:.4f}, {light_lines[1]:.4f} THz")
print(f"light-selected lines, elements: {light_numeric[0]:.4f}, {light_numeric[1]:.4f} THz")
print(f"atomic-plane spacing (rough): {spacing:.2f} nm")
print(f"shift from atomic discreteness, nearest-neighbour chain: {chain_shift*1e3:.2f} GHz")
print(f"shift from one extra atomic plane per period: {layer_shift*1e3:.2f} GHz")
print(f"speed loss per K (rough): {softening:.0e}; heating {heating:.0f} K")
print(f"shift from heating: {heat_shift*1e3:.2f} GHz")
print(f"alloy volume strain {volume_strain:.2f}, assumed ratio of speed change to strain {gruneisen:.0f} (rough)")
print(f"shift from misfit strain through speed alone, magnitude: {abs(strain_shift)*1e3:.2f} GHz")
print(f"phonon energy lifetime (rough): {lifetime:.0f} ps; full line width {line_width*1e3:.2f} GHz")
print(f"full width of linear interface grading: {grading:.1f} nm")
print(f"splitting with graded interfaces: {graded_split*1e3:.2f} GHz")
print(f"shift of pair mean from grading: {graded_shift*1e3:.3f} GHz")
print(f"periods N at which f/N equals the splitting: {periods_to_resolve:.0f}")
print("all good")
```

Printed output:

```
layer thicknesses d1, d2: 6.3, 3.7 nm; period 10.0 nm
layer speeds v1, v2: 8.4, 7.4 km/s
layer densities: 2.3, 2.9 g/cm^3
transit times t1, t2, t: 0.750, 0.500, 1.250 ps
transit-time mean speed v: 8.000 km/s
thickness-weighted speed: 8.030 km/s
long-wave speed: 7.989 km/s
impedances Z1, Z2: 19.32, 21.46 10^6 kg/(m^2 s)
reflection coefficient R: 0.05248
transit-time asymmetry kappa: 0.200
centre v/d: 0.8000 THz = 26.69 cm^-1
window half-width: 13.37 GHz
zone-centre pair, exact condition: 0.79221, 0.80792 THz
zone-centre pair, finite elements: 0.79222, 0.80793 THz
next zone-centre mode, finite elements: 1.5874 THz
splitting, exact condition: 15.713 GHz
splitting, first-order formula: 15.709 GHz
shift of pair mean, exact condition: 0.0667 GHz
shift of pair mean, formula: 0.0667 GHz
equal-transit-time layer d1: 5.316 nm
equal-transit-time splitting below 0.01 GHz: True
zone-edge pair, finite elements: 0.3872, 0.4127 THz
light wavelength 532 nm, rough index 4.2
backscattering wavenumber q: 0.0992 nm^-1
zone-edge wavenumber pi/d: 0.3142 nm^-1
light-selected lines, formula: 0.6734, 0.9266 THz
light-selected lines, elements: 0.6737, 0.9265 THz
atomic-plane spacing (rough): 0.14 nm
shift from atomic discreteness, nearest-neighbour chain: -0.26 GHz
shift from one extra atomic plane per period: -10.52 GHz
speed loss per K (rough): 4e-05; heating 100 K
shift from heating: -3.20 GHz
alloy volume strain 0.01, assumed ratio of speed change to strain 1 (rough)
shift from misfit strain through speed alone, magnitude: 3.20 GHz
phonon energy lifetime (rough): 100 ps; full line width 1.59 GHz
full width of linear interface grading: 0.5 nm
splitting with graded interfaces: 15.44 GHz
shift of pair mean from grading: -0.003 GHz
periods N at which f/N equals the splitting: 51
all good
```
